# Stability of Taylor propagators for real-time time-dependent density functional theory, part 2

This part opens with the solution of part (f), on the zero of energy: a constant added to the potential changes the exact orbitals only by a common phase. Show how this freedom changes the stability limit and find the best choice.

Hartree atomic units are used; the atomic unit of time (au) is 24.1888 as. Kohn-Sham orbitals obey $i\,d\psi/dt = H\psi$. Until part (g), $H$ is a constant Hermitian matrix. Its eigenvalues $E_j$ run from $E_{\min}$ to $E_{\max}$, and $\rho = \max_j |E_j|$. The Taylor propagator of order $k$ with step $\Delta t$ is

$$ U_k = \sum_{n=0}^{k} \frac{(-iH\Delta t)^n}{n!} . $$

It is stable if the matrix norm $\|U_k^N\|$ stays bounded for all step numbers $N$.

Part (a): on the orthonormal eigenvectors, $U_k|j\rangle = R_k(x_j)|j\rangle$ with $x_j = E_j\Delta t$. With $G_k(x) = |R_k(x)|^2$ and $\psi_0 = \sum_j c_j|j\rangle$,

$$ \|\psi_N\|^2 = \sum_j |c_j|^2\, G_k(x_j)^N, \qquad \|U_k^N\|^2 = \Big(\max_j G_k(x_j)\Big)^N . $$

Part (b):

$$ G_1 = 1 + x^2, \qquad G_2 = 1 + \frac{x^4}{4}, $$

$$ G_3 = 1 - \frac{x^4}{12} + \frac{x^6}{36} = 1 + \frac{x^4(x^2-3)}{36}, $$

$$ G_4 = 1 - \frac{x^6}{72} + \frac{x^8}{576} = 1 + \frac{x^6(x^2-8)}{576} . $$

Part (c): unless $H = 0$, orders one and two are unstable for every $\Delta t > 0$. Orders three and four are stable for

$$ k=3:\quad \rho\,\Delta t \le \sqrt3 = 1.732051, \qquad\qquad k=4:\quad \rho\,\Delta t \le 2\sqrt2 = 2.828427 . $$

These limits are called $x_3$ and $x_4$, and $\Delta t_{\max} = x_k/\rho$.

Part (e): at fixed $H$ and final time $T = N\Delta t$, all four orders converge, with an error $\|U_k^N - e^{-iHT}\|$ of order $\Delta t^k$. The growth obeys

$$ \ln\|U_1^N\|^2 \le \rho^2\,\Delta t\,T, \qquad \ln\|U_2^N\|^2 \le \frac{\rho^4\,\Delta t^3\,T}{4} . $$

**Solution.** The matrix $cI$ commutes with $H$, so $e^{-iHT} = e^{-icT}e^{-i(H-c)T}$ for any real $c$. One may build the Taylor propagator from $H - c$ and restore the factor $e^{-icT}$ at the end; the density does not depend on that factor. The truncated series does not factorize in this way, so $U_k$ depends on $c$, through $x_j = (E_j - c)\Delta t$.

The eigenvalue farthest from $c$ is one of the two ends of the spectrum, so $\rho(c) = \max(E_{\max} - c,\; c - E_{\min})$. The larger of two numbers is at least their mean, which here is $(E_{\max} - E_{\min})/2$ for every $c$, and equals it only when the two numbers coincide. Hence

$$ c_{\text{best}} = \frac{E_{\max} + E_{\min}}{2}, \qquad \Delta t_{\max} = \frac{2x_k}{E_{\max} - E_{\min}} . $$

The gain over $c = 0$ lies between 1, for a spectrum symmetric about zero, and 2, for a spectrum with one end at zero; it is larger still if the spectrum lies wholly on one side of zero and away from it. Orders one and two are not rescued, because $H - c$ vanishes only if all eigenvalues are equal. The shift that is best for stability moves the accurately treated region $|x| \ll 1$ to energies near $c$, which need not be where the states of interest lie.

## (g) A Hamiltonian that changes from step to step

In a self-consistent calculation step $n$ uses a matrix $H_n$ built from the current density and external field. What survives of part (c), and what does not? What happens if $H$ is not Hermitian?

**Solution.** Let each $H_n$ be Hermitian with $\rho_n\Delta t \le x_k$, for $k = 3$ or 4. Part (a) with $N = 1$ gives $\|U_k(H_n)\psi\| \le \|\psi\|$ for every $\psi$. Applied step after step, this shows that the norm of each orbital never increases. The $H_n$ need not commute, and it does not matter that $H_n$ was built from the orbitals themselves. In the same way $G_k \ge 1$ for $k = 1, 2$ shows that orbital norms never decrease. Four limits apply.

First, the condition must hold at every step, and $\rho_n$ depends on the density, which the propagator itself distorts by changing norms.

Second, a bound on norms is not stability of the nonlinear equations. A small change $\delta\psi$ alters the density and hence $H_n$, and the resulting term $\delta H\,\psi$ is outside this analysis.

Third, orthogonality is not conserved. After one step the overlap of two orthonormal orbitals is $\phi_i^\dagger U_k^\dagger U_k\phi_j = \phi_i^\dagger G_k(H\Delta t)\phi_j$, which for $k = 4$ equals $\delta_{ij} - \Delta t^6\,\phi_i^\dagger H^6\phi_j/72 + \Delta t^8\,\phi_i^\dagger H^8\phi_j/576$. The off-diagonal elements vanish for eigenvectors of $H$ and in general not otherwise.

Fourth, the order of accuracy depends on how $H_n$ is chosen. Differentiating $d\psi/dt = -iH\psi$ gives $d^2\psi/dt^2 = -i\dot H\psi - H^2\psi$. A step with $H$ frozen at the start of the interval misses the term $-i\dot H\psi\,\Delta t^2/2$, an error of order $\Delta t^2$ per step and $\Delta t$ over a fixed time, whatever $k$ is.

With an absorbing potential $-iW$, where $W$ is Hermitian with no negative eigenvalue, the eigenvalues become $E - i\Gamma$ with $\Gamma \ge 0$. A mode $v$ is damped, $\Gamma > 0$, if $Wv \neq 0$, and its $x$ is then no longer real. For $k = 1$, $R_1 = 1 - i(E - i\Gamma)\Delta t = (1 - \Gamma\Delta t) - iE\Delta t$, so $|R_1|^2 = 1 - 2\Gamma\Delta t + (E^2 + \Gamma^2)\Delta t^2$, which is at most 1 for $\Delta t \le 2\Gamma/(E^2 + \Gamma^2)$. A damped mode can thus be stable at first order, and for $E \neq 0$ the window closes as $\Gamma \to 0$. The eigenvectors are also no longer orthogonal in general, so the norm formula of part (a) fails. The limits $x_3$ and $x_4$ are results for Hermitian $H$.

## (h) The LiF molecule

An all-electron LDA calculation (Slater exchange, VWN5 correlation; the RPA-fitted VWN form lowers the three levels quoted below by about 0.017 Ha) for the LiF molecule in the cc-pVDZ basis, 28 functions and 12 electrons, at a round bond length of 3.0 bohr gives $E_{\min} = -23.9410$ Ha (fluorine 1s), $E_{\text{HOMO}} = -0.2178$ Ha and $E_{\max} = 3.6165$ Ha. Find the largest stable steps with and without shift. With the ground-state $H$ held fixed, find the squared norm of the F 1s and HOMO orbitals after $N = 2000$ steps of $\Delta t = 0.02$ au. Compare with a self-consistent run.

**Solution.** The core level sets $\rho = 23.9410$ Ha. The digits belong to this matrix: $E_{\min}$ depends on the functional and basis, and $E_{\max}$ is a property of the finite basis. A finer integration grid moves $E_{\max}$ by about $-1\times10^{-4}$ Ha and the shifted fourth-order limit below by about $1\times10^{-6}$ au. The cc-pVTZ basis gives $E_{\min} = -23.9318$ Ha, $E_{\text{HOMO}} = -0.2280$ Ha and $E_{\max} = 10.676$ Ha: the unshifted fourth-order limit hardly moves (0.11819 au), while the shifted one falls to 0.1635 au and the gain from the shift to 1.38. Without shift,

$$ k=3:\ \frac{1.732051}{23.9410} = 0.07235 \text{ au } (1.750 \text{ as}), \qquad k=4:\ \frac{2.828427}{23.9410} = 0.11814 \text{ au } (2.858 \text{ as}). $$

The best shift is $c = (3.6165 - 23.9410)/2 = -10.1622$ Ha and the half width is $(3.6165 + 23.9410)/2 = 13.7788$ Ha. The limits become $1.732051/13.7788 = 0.12570$ au (3.041 as) and $2.828427/13.7788 = 0.20527$ au (4.965 as), larger by the factor $23.9410/13.7788 = 1.7375$. A search for the step at which the largest singular value of the matrix $U_k$ first exceeds 1 reproduces all four limits to one part in $10^8$, and moving $c$ by $\pm0.5$ Ha lowers the shifted limits.

The run lasts $T = 2000 \times 0.02 = 40$ au (0.9676 fs). For F 1s, $|x| = 23.9410 \times 0.02 = 0.478820$, so $x^2 = 0.229269$, $x^4 = 0.052564$ and $x^6 = 0.012051$. Part (b) gives

$$ G_1 - 1 = 0.22927, \qquad G_2 - 1 = 0.052564/4 = 0.013141, $$

$$ G_3 - 1 = 0.052564\,(0.229269 - 3)/36 = -4.0456\times10^{-3}, $$

$$ G_4 - 1 = 0.012051\,(0.229269 - 8)/576 = -1.6258\times10^{-4} . $$

The squared norm of an orbital that starts at 1 is $G_k^N = e^{N\ln G_k}$, with exponents $412.8$, $26.11$, $-8.108$ and $-0.3252$. The HOMO has $|x| = 0.004356$ and is treated in the same way.

| $k$ | F 1s: $G_k^N$ | HOMO: $G_k^N - 1$ |
|---|---|---|
| 1 | $1.97\times10^{179}$ | $+3.87\times10^{-2}$ |
| 2 | $2.19\times10^{11}$ | $+1.80\times10^{-7}$ |
| 3 | $3.01\times10^{-4}$ | $-6.00\times10^{-8}$ |
| 4 | $0.722$ | $-1.90\times10^{-13}$ |

Step-by-step propagation agrees with these squared norms to a relative $10^{-10}$ for every entry except the first-order HOMO, which was not propagated: any rounding error with F 1s character is multiplied in weight by $10^{179}$ and swamps the orbital. The fourth-order HOMO deviation lies below that tolerance and is a formula value.

The step 0.02 au is about a sixth of the fourth-order limit, yet the core orbital loses 28% of its initial weight in under a femtosecond, and at third order it nearly vanishes. With the shift, fourth order has $|x| = 0.275575$ for F 1s and $G_4 - 1 = -6.0251\times10^{-6}$, smaller by a factor of 27, close to the $1.7375^6$ expected from the leading term $-x^6/72$; the loss falls to 1.2%. The HOMO now has $|x| = (10.1622 - 0.2178) \times 0.02 = 0.19889$, and its loss rises from $1.9\times10^{-13}$ to $1.7\times10^{-3}$ of its initial weight.

In the self-consistent run the orbitals are kicked with $e^{i\kappa Z}$, where $Z$ is the matrix of $z$ in the orthonormalized basis (the finite-basis stand-in for the phase $e^{i\kappa z}$) and $\kappa = 0.01$ bohr$^{-1}$, and $H_n$ is rebuilt from the density at the start of each of 25 steps of 0.02 au, without shift. Every orbital norm rises step by step for $k = 2$ and falls for $k = 4$, within a rounding tolerance of $10^{-12}$, as part (g) requires. The electron number ends at 11.99185 for $k = 4$, a loss of 0.00815. The frozen-$H$ estimate from the two F 1s electrons alone is $2\,[1 - (1 - 1.6258\times10^{-4})^{25}] = 0.00811$, within 1% of the computed loss. For $k = 2$ the number ends at 12.59253, a gain of 0.593, while the frozen estimate is $2\,[1.013141^{25} - 1] = 0.772$, which is 30% above the computed gain. A conjecture, not tested here, is that the spurious core charge screens the fluorine nucleus and raises the 1s level, which lowers $x^4/4$. The discrepancy shows that frozen-$H$ rates cease to apply once the norm error has changed the density appreciably.

## (i) Rounding noise and grids

An orbital that is an exact eigenvector with small $|x|$ has no component along an unstable mode. Estimate how long a run at $1.05\,\Delta t_{\max}$ survives in double precision. Then find $\Delta t_{\max}$ for the three-point kinetic operator on a periodic cubic grid of spacing $h$, and revisit part (e) when the grid is refined.

**Solution.** Floating-point arithmetic leaves a relative error of about $\epsilon = 2.22\times10^{-16}$ in each number, so, as an estimate, the unstable mode is taken to receive an amplitude of order $\epsilon$ and a weight of order $\epsilon^2$. The weight reaches 1 when $\epsilon^2G^n = 1$, that is after $n \approx \ln(1/\epsilon^2)/\ln G$ steps. For $k = 4$ at $1.05\,\Delta t_{\max}$, $x^2 = 8 \times 1.1025 = 8.82$ and $G_4 = 1 + 686.13 \times 0.82/576 = 1.9768$, so $n \approx 72.09/0.6815 = 106$. Starting from the third orbital of LiF (fluorine 2s), the squared norm passes 2 after 109 steps in this run; the count depends on the rounding history and ranges from about 105 to 113 when the basis representation, the order of operations or the integration grid is changed. The estimate is rough in the seed, which depends on the starting orbital, but a factor of 10 in the seed amplitude moves $n$ by only $2\ln 10/0.6815 \approx 7$ steps. This is why $\rho$ includes states absent from the starting orbital.

In one dimension the operator is $(K\psi)_m = (2\psi_m - \psi_{m+1} - \psi_{m-1})/(2h^2)$. On $\psi_m = e^{i\theta m}$ it gives $(2 - e^{i\theta} - e^{-i\theta})/(2h^2) = (1 - \cos\theta)/h^2$. Periodicity over $n$ points allows $\theta = 2\pi l/n$ with integer $l$, which includes $\theta = \pi$ when $n$ is even, and there the eigenvalue takes its largest value $2/h^2$. In three dimensions the eigenvalues of the three directions add, so for even $n$ one has $E_{\max} = 6/h^2$ and $E_{\min} = 0$; for odd $n$, $E_{\max}$ lies below $6/h^2$. For even $n$ and without shift,

$$ \Delta t_{\max} = \frac{x_k h^2}{6} . $$

For $h = 0.3$ bohr, $E_{\max} = 6/0.09 = 66.667$ Ha and the fourth-order limit is $2.828427/66.667 = 0.04243$ au (1.026 as). For $h = 0.6$ bohr, $E_{\max} = 16.667$ Ha and the limit is 0.16971 au (4.105 as), four times larger. The shift $c = 3/h^2$ would double both. A local potential $V$ is covered by the triangle inequality, $\rho \le 6/h^2 + \max|V|$, which yields a sufficient condition on $\Delta t$ and not the exact limit.

The convergence in part (e) held at fixed $H$. On refining the grid $\rho$ grows as $h^{-2}$. Orders three and four stay stable with $\Delta t \propto h^2$, which keeps $x = \rho\Delta t$ fixed. With the same scaling, orders one and two keep a fixed $G_k > 1$ per step while $N = T\rho/x$ grows, so $G_k^N$ diverges at fixed $T$. To keep the growth exponents $\rho^2\Delta t\,T$ and $\rho^4\Delta t^3T/4$ fixed one needs $\Delta t \propto h^4$ for order one and $\Delta t \propto h^{8/3}$ for order two.

The numerical check produces or checks the computed values quoted above, except the sensitivities to functional, grid and basis in part (h) and the spread of step counts in part (i); the remaining arithmetic is worked in the text. The output follows.

## Numbers as computed

```
G_1 - 1 = x**2 ; positive roots []
G_2 - 1 = x**4/4 ; positive roots []
G_3 - 1 = x**6/36 - x**4/12 ; positive roots [1.732051]
G_4 - 1 = x**8/576 - x**6/72 ; positive roots [2.828427]
sign of leading term of G_k - 1, k=1..12: ++--++--++--
min G_3 = 0.888889 at x^2 = 2.0000
min G_4 = 0.250000 at x^2 = 6.0000
LiF LDA/cc-pVDZ: R = 3.0 bohr, basis functions 28, electrons 12
E_min (F 1s) = -23.9410 Ha, E_HOMO = -0.2178 Ha, E_max = 3.6165 Ha
rho = 23.9410 Ha, best shift c = -10.1622 Ha, half width = 13.7788 Ha
atomic unit of time = 24.1888 as
k=3: dt_max = 0.07235 au = 1.750 as; shifted 0.12570 au = 3.041 as
k=4: dt_max = 0.11814 au = 2.858 as; shifted 0.20527 au = 4.965 as
gain in dt_max from shift = 1.7375
k=3: measured G per step at 1.01 dt_max = 1.015687
k=4: measured G per step at 1.01 dt_max = 1.151727
k=1: T=0.2 au, error 5.898e-02 (200 steps), 2.907e-02 (400), order 1.021
k=2: T=0.2 au, error 4.574e-04 (200 steps), 1.144e-04 (400), order 2.000
k=3: T=0.2 au, error 2.738e-06 (200 steps), 3.422e-07 (400), order 3.000
k=4: T=0.2 au, error 1.311e-08 (200 steps), 8.193e-10 (400), order 4.000
dt = 0.02 au = 0.4838 as, N = 2000, T = 40.0 au = 0.9676 fs
F1s, shift 0.0000 Ha: |x| = 0.478820
  k=1: G-1 = 2.2927e-01, G^N = 1.96594e+179, G^N-1 = 1.966e+179
  k=2: G-1 = 1.3141e-02, G^N = 2.18676e+11, G^N-1 = 2.187e+11
  k=3: G-1 = -4.0456e-03, G^N = 3.01248e-04, G^N-1 = -9.997e-01
  k=4: G-1 = -1.6258e-04, G^N = 7.22389e-01, G^N-1 = -2.776e-01
F1s, shift -10.1622 Ha: |x| = 0.275575
  k=4: G-1 = -6.0251e-06, G^N = 9.88022e-01, G^N-1 = -1.198e-02
HOMO, shift 0.0000 Ha: |x| = 0.004356
  k=1: G-1 = 1.8975e-05, G^N = 1.03868e+00, G^N-1 = 3.868e-02
  k=2: G-1 = 9.0014e-11, G^N = 1.00000e+00, G^N-1 = 1.800e-07
  k=3: G-1 = -3.0005e-11, G^N = 1.00000e+00, G^N-1 = -6.001e-08
  k=4: G-1 = -9.4891e-17, G^N = 1.00000e+00, G^N-1 = -1.898e-13
HOMO, shift -10.1622 Ha: |x| = 0.198889
  k=4: G-1 = -8.5542e-07, G^N = 9.98291e-01, G^N-1 = -1.709e-03
k=4 at 1.05 dt_max: G = 1.9768, eps = 2.22e-16
  steps to blow-up: estimate 106, observed 109
self-consistent: kick 0.01 /bohr, 25 steps of 0.02 au
  k=2: electron number = 12.59253
  k=4: electron number = 11.99185
grid h = 0.3 bohr: E_max = 66.667 Ha, k=4 dt_max = 0.04243 au = 1.026 as
grid h = 0.6 bohr: E_max = 16.667 Ha, k=4 dt_max = 0.16971 au = 4.105 as
```
